# First quantum correction to polymorph free energies from force-constant traces

Treating lattice vibrations classically can give the wrong sign for the vibrational free-energy difference between two polymorphs. In the hafnia-like model worked out below, classical vibrations favour the polar phase over the tetragonal one by 0.43 meV per formula unit at 300 K. The quantum phonon sum disfavours it by 1.79 meV. The missing piece can be found, to leading order at high temperature, without computing a single phonon frequency: it needs the curvature felt by each atom and that atom's mass.

Consider two polymorphs A and B with the same composition, each a stable harmonic crystal at a fixed cell. The symbol $\Delta$ means B minus A, and all free energies are per formula unit. The static energy difference is a separate quantity; only the vibrational part is treated here.

One normal mode of angular frequency $\omega$ has levels $\hbar\omega(n+\tfrac12)$. With $x=\hbar\omega/kT$, the geometric series for its partition function gives

$$
Z=\sum_{n=0}^{\infty}e^{-x(n+1/2)}=\frac{e^{-x/2}}{1-e^{-x}}=\frac{1}{2\sinh(x/2)},\qquad
f=-kT\ln Z=kT\ln[2\sinh(x/2)].
$$

Writing $2\sinh(x/2)=x\,[\sinh(x/2)/(x/2)]$ separates the classical part from the quantum part:

$$
f=kT\ln x+kT\,\varphi(x),\qquad \varphi(x)=\ln\frac{\sinh(x/2)}{x/2}.
$$

The first term is the classical free energy, with phase space measured in units of $2\pi\hbar$. The second vanishes as $x\to0$.

To expand $\varphi$ and also control the error, use the product formula for the hyperbolic sine, with $y=x/2$:

$$
\frac{\sinh y}{y}=\prod_{n=1}^{\infty}\left(1+\frac{y^2}{\pi^2n^2}\right),\qquad
\varphi(x)=\sum_{n=1}^{\infty}\ln\left(1+\frac{x^2}{4\pi^2n^2}\right).
$$

The sums needed follow from the Taylor series $\sinh y/y=1+y^2/6+y^4/120+\dots$. Its logarithm is

$$
\frac{y^2}{6}+\left(\frac1{120}-\frac12\cdot\frac1{36}\right)y^4+\dots=\frac{y^2}{6}-\frac{y^4}{180}+\dots
$$

The logarithm of the product is $y^2\sum(\pi n)^{-2}-\tfrac12y^4\sum(\pi n)^{-4}+\dots$. Equal powers must agree, so $\sum(\pi n)^{-2}=1/6$ and $\sum(\pi n)^{-4}=1/90$. Putting $y=x/2$ back,

$$
\varphi(x)=\frac{x^2}{24}-\frac{x^4}{2880}+\dots
$$

This power series converges for $x<2\pi$, because the nearest zeros of $\sinh(x/2)/(x/2)$ in the complex plane are at $x=\pm2\pi i$. A truncated form remains useful beyond that limit. For $t\ge0$ we have $1-t\le1/(1+t)\le1$, and integrating from 0 to $z$ gives $z-z^2/2\le\ln(1+z)\le z$. Applied to every factor of the product, this yields, for all $x\ge0$,

$$
\frac{x^2}{24}-\frac{x^4}{2880}\le\varphi(x)\le\frac{x^2}{24}.
$$

Now sum over modes. Let $\Phi_{i\alpha,j\beta}(\mathbf R)$ be the second derivative of the energy with respect to the displacement of atom $i$ along $\alpha$ and of atom $j$, a lattice vector $\mathbf R$ away, along $\beta$. The squared frequencies at wave vector $\mathbf q$ are the eigenvalues of the mass-weighted matrix

$$
D_{i\alpha,j\beta}(\mathbf q)=\frac{1}{\sqrt{m_im_j}}\sum_{\mathbf R}\Phi_{i\alpha,j\beta}(\mathbf R)\,e^{i\mathbf q\cdot\mathbf R}.
$$

A trace equals the sum of the eigenvalues, so the sum of $\omega^2$ at each $\mathbf q$ is $\mathrm{Tr}\,D(\mathbf q)$. Averaging over the Brillouin zone removes every phase factor except that of $\mathbf R=0$. With $N_f$ formula units per cell and a bar for the average over $\mathbf q$, define

$$
M_2=\frac{\hbar^2}{N_f}\overline{\mathrm{Tr}\,D}=\frac{\hbar^2}{N_f}\sum_i\frac{\mathrm{Tr}\,\Phi_{ii}(0)}{m_i},\qquad
M_4=\frac{\hbar^4}{N_f}\overline{\mathrm{Tr}\,D^2}.
$$

These are the sums of $(\hbar\omega)^2$ and $(\hbar\omega)^4$ per formula unit. Since $D$ is Hermitian, $\mathrm{Tr}\,D^2=\sum_{ab}|D_{ab}|^2$, so $M_4$ also needs no eigenvalues.

The average matters. A chain of equal masses $m$ and springs $K$ has $\omega^2=(2K/m)(1-\cos q)$, which is zero at $q=0$, while its average is the on-site value $2K/m$. The trace at one wave vector is therefore not enough in general.

The classical part of the difference is $kT\,\Delta\sum\ln x$. Both polymorphs have the same number of modes per formula unit, so the terms in $\ln(\hbar/kT)$ cancel. What is left is half the logarithm of the product of the $\omega^2$, a determinant:

$$
\Delta F=\frac{kT}{2N_f}\,\Delta\,\overline{\ln\det D}+\frac{\Delta M_2}{24kT}+R .
$$

If the two cells hold different numbers of formula units, each term is divided by its own $N_f$ before subtraction. Thus traces supply the first quantum correction, not the whole vibrational difference. The determinant still avoids diagonalization: a Cholesky factorization $D=LL^\dagger$ gives $\ln\det D=2\sum_a\ln L_{aa}$. It exists if and only if $D$ is positive definite, so it also exposes an unstable mode. For such a mode the harmonic classical free energy has no meaning, although the trace remains finite and gives no warning. The three rigid translations at $\mathbf q=0$ add nothing to the trace and are left out of the determinant; a mesh that avoids $\mathbf q=0$ does this automatically.

Masses enter the two terms differently. At each wave vector $\det D=\det\Phi\,\prod_im_i^{-3}$. The mass product is the same for both polymorphs per formula unit, so it drops out of the classical difference. In the quantum term each atom keeps its weight $1/m_i$.

The remainder follows from the inequality for $\varphi$. For each polymorph it lies between $-M_4/[2880(kT)^3]$ and zero. Subtracting A from B gives

$$
-\frac{M_4^{\rm B}}{2880(kT)^3}\le R\le\frac{M_4^{\rm A}}{2880(kT)^3}.
$$

The trace term is an upper bound to the quantum part of each polymorph, but not to the quantum part of their difference. When the series converges, the leading part of $R$ is $-\Delta M_4/[2880(kT)^3]$.

The locality of the result has a direct physical reason. The position variance of a quantum oscillator is $(\hbar/2m\omega)\coth(x/2)$. Since $\coth y=1/y+y/3+\dots$,

$$
\langle u^2\rangle=\frac{\hbar}{2m\omega}\left(\frac2x+\frac x6+\dots\right)=\frac{kT}{m\omega^2}+\frac{\hbar^2}{12mkT}+\dots
$$

The first quantum addition to the variance does not depend on the frequency. Multiplied by $\tfrac12m\omega^2$, it costs the potential energy $\hbar^2\omega^2/(24kT)$, which is the free-energy correction just found. In a crystal the same expansion, applied to the matrix $D$, adds a multiple of the unit matrix to the covariance of the mass-weighted displacements. To this order each atom is spread independently of its neighbours, by $\hbar^2/(12m_ikT)$ along each axis, and pays according to its own on-site curvature.

That curvature can be obtained by moving one atom. For a displacement of size $h$ along each axis $\alpha$ from equilibrium,

$$
\mathrm{Tr}\,\Phi_{ii}(0)=\sum_\alpha\frac{E(+h\hat\alpha)+E(-h\hat\alpha)-2E(0)}{h^2}+O(h^2).
$$

The periodic cell must be large enough for the moved atom not to interact appreciably with its own images. Atoms equivalent by symmetry need be treated once.

The correction to the free energy has the form $C/T$ with $C=\Delta M_2/(24k)$. The entropy correction is $-\partial(C/T)/\partial T=C/T^2$, and the internal-energy correction is $C/T+T(C/T^2)=2C/T$. A polymorph with the larger trace is thus penalized in free energy, even though its entropy correction is positive.

In the opposite limit, $T\to0$, the free energy tends to $\tfrac12\sum\hbar\omega$. This contains the trace of $D^{1/2}$, which on-site constants do not determine, and it is finite, whereas the trace term diverges as $1/T$. The expansion must therefore fail on cooling.

For a worked example, take a fluorite-type cell of edge 5.10 Å with four HfO$_2$ units. In phase A, a sketch of tetragonal hafnia, alternate oxygen columns move up and down by 0.20 Å. In phase B, a sketch of the polar orthorhombic phase, one of two oxygen layers moves by 0.50 Å and the other stays. The cell and the Hf positions are held the same. Neighbours are joined by central springs, unstressed in each structure, whose constants fall off with bond length $r$ as $K=K_0e^{-(r-r_0)/\rho}$. Here $\rho=0.30$ Å, $r_0$ is the undistorted length, and $K_0$ is 7.0 eV/Å$^2$ for Hf–O and 2.0 eV/Å$^2$ for O–O and Hf–Hf. These are round model values.

An unstressed central spring along the unit vector $\hat n$ contributes $K\hat n_\alpha\hat n_\beta$ to the on-site block, with trace $K$. Hence $\mathrm{Tr}\,\Phi_{ii}$ is the sum of the spring constants meeting at atom $i$. An unshifted oxygen has four Hf–O bonds of length $r_0=\sqrt3(5.10)/4=2.208$ Å, giving 28.0 eV/Å$^2$. An oxygen shifted by 0.50 Å has two bonds of 1.963 Å, with $K=15.9$ eV/Å$^2$, and two of 2.530 Å, with $K=2.4$ eV/Å$^2$. Their sum is 36.5 eV/Å$^2$: the short bonds gain more than the long ones lose. For a shift of 0.20 Å the sum is only 29.5 eV/Å$^2$. Only half of the oxygens are shifted in the polar sketch, so its mean over the oxygens is $(28.0+36.5)/2\approx32.3$ eV/Å$^2$, still above 29.5. This is why it has the larger trace.

With all springs included, the on-site traces per formula unit are 82.98 (Hf) and 81.40 (both O) eV/Å$^2$ in the tetragonal sketch, and 88.55 and 87.35 eV/Å$^2$ in the polar one. Dividing the changes by the masses, 178.5 u and 16.0 u, gives

$$
\frac{5.573}{178.5}+\frac{5.957}{16.0}=0.0312+0.3723=0.4035\ \mathrm{eV\,Å^{-2}\,u^{-1}} .
$$

The unit conversion is $\hbar^2=4.180\times10^{-3}$ eV$^2$ per (eV Å$^{-2}$ u$^{-1}$), so $\Delta M_2=1.687\times10^{-3}$ eV$^2$. At 300 K, $kT=0.02585$ eV and

$$
\frac{\Delta M_2}{24kT}=\frac{1.687\times10^{-3}}{24(0.02585)}\ \mathrm{eV}=2.72\ \mathrm{meV}
$$

per formula unit, or 0.26 kJ/mol. Oxygen supplies 92 % of it. The curvature changes on the two species are nearly equal, so the ratio of masses decides the shares.

The phonon sum over a $6\times6\times6$ mesh of wave vectors provides the comparison, in meV per formula unit:

| $T$ (K) | classical | trace term | full quantum part | phonon sum |
|---|---|---|---|---|
| 150 | −0.22 | 5.44 | 3.01 | 2.79 |
| 300 | −0.43 | 2.72 | 2.22 | 1.79 |
| 600 | −0.86 | 1.36 | 1.28 | 0.42 |
| 900 | −1.29 | 0.91 | 0.88 | −0.41 |

Relative to the full quantum part, the trace term is too large by 81 %, 23 %, 6 % and 3 % in turn. At 150 K the series no longer converges for the polar phase, whose highest phonon on this mesh, 94.6 meV, requires $T>175$ K. Adding the fourth-order term there, −5.12 meV, brings the total to 0.10 meV, far from 2.79 meV. At 300 K the same step helps: $-0.43+2.72-0.64=1.65$ meV, against 1.79 meV.

An error of 23 % at 300 K may seem large for a convergent expansion. The ratio of fourth-order to trace term is, in magnitude, $M_4/[120(kT)^2M_2]$. For the tetragonal phase alone, $M_2=0.0232$ eV$^2$ and $M_4=9.14\times10^{-5}$ eV$^4$ make it 5 %. For the difference, $M_2$ and $M_4$ are replaced by $\Delta M_2$ and $\Delta M_4=3.19\times10^{-5}$ eV$^4$, and the ratio becomes 24 %. Relative to the tetragonal values, the polar phase has an $M_2$ larger by 7 % but an $M_4$ larger by 35 %, mainly because the stiff short bonds weigh more in the higher moment; the tilted bond directions, acting together with the changed spring constants, add the rest. Whether the series converges is set by the highest phonon of each phase, but a small fourth-order ratio in each phase does not guarantee a small relative error in the difference.

The bounds at 300 K are $-2.48\le R\le1.84$ meV. They place the quantum part between 0.24 and 4.56 meV, which proves its sign without diagonalization. They do not prove the sign of the whole vibrational difference, since adding the classical −0.43 meV makes the lower end negative. As the bounds fall as $T^{-3}$ and the trace term as $T^{-1}$, the guarantee for the sign of the quantum part improves on heating.

The classical term grows in proportion to $T$ while the trace term falls as $1/T$. They cancel when $(0.431/300)\,T=(2.719\times300)/T$, with energies in meV and $T$ in kelvin, or $T\approx750$ K. The phonon sum indeed changes sign between 600 and 900 K.

Three neglected effects were estimated within the model at 300 K. Classical sampling of anharmonic springs, to second order in the departure from harmonic energy, changes the difference by $-0.06\pm0.02$ meV. A 0.5 % linear expansion, with atoms not relaxed inside the cell, changes the classical term by +0.31 meV and the trace term by −0.04 meV. A smoothly cut-off long-range polar field, with rough charges of +5 and −2.5 and the same charges in both phases, adds about 0.1 meV to the classical term (0.08 meV when only the leading reciprocal-lattice term is kept, 0.10 meV with the full sum) and almost nothing to the quantum part when the cutoff length is 2 Å; the classical figure changes with that length. None of these estimates overturns the positive sign at 300 K. The expansion figure is not the response of a relaxed crystal, however: the stretched springs leave net forces on the atoms, and letting the atoms relax inside the expanded cell cuts the classical shift to about +0.05 meV and turns the trace shift to about +0.03 meV. It therefore does not settle how far expansion would move the crossing near 750 K.

Real hafnia has phonons reaching roughly 0.1 eV, so the model's frequency range is reasonable. That does not fix the size of the correction, which in the model depends strongly on the assumed oxygen shifts and decay length $\rho$. For the material, its size and sign depend on the on-site traces of the real phases. Static differences between its polymorphs are roughly tens of meV per formula unit or more, so a correction of a few meV matters mainly when phases are closely balanced. The small classical term should not be transferred to the material. Its sign, and with it the sign reversal found here, depends on the assumed shifts and decay length. With the values used it favours the polar phase on heating, whereas heating real ferroelectric films tends to favour the tetragonal phase. Films in which zirconium, of mass about 91 u, replaces half the hafnium also break the assumption of pure HfO$_2$. With force constants held fixed, the metal contribution rises from 0.031 to $5.573\,(0.5/91+0.5/178.5)=0.046$ eV Å$^{-2}$ u$^{-1}$. The 300 K correction then moves from 2.72 to about 2.82 meV. Changes in bonding, cell shape, strain and defects alter the on-site traces themselves and have to be computed for the actual film. The numerical output below gives the remaining digits and the inputs of these estimates.

## Table of computed values

```
Rough hafnia-like spring model; differences: polar - tetragonal
cell edge 5.10 angstrom; spring decay 0.30 angstrom
springs O-O, Hf-O, Hf-Hf: 2.0 7.0 2.0 eV/angstrom^2
masses Hf, O: 178.5, 16.0 u
O shifts tetragonal, polar: 0.20, 0.50 angstrom
hbar^2 conversion: 4.180159e-03 eV^2 per (eV/angstrom^2/u)
tetragonal: Hf-O lengths 2.099 to 2.330 angstrom
tetragonal: on-site trace sum per f.u., Hf 82.9758, O 81.3963 eV/angstrom^2
tetragonal: sum (hbar omega)^2 = 0.0232087 eV^2/f.u.
tetragonal: sum (hbar omega)^4 = 9.1437e-05 eV^4/f.u.
tetragonal: highest phonon 77.12 meV; series converges above 142.4 K
polar: Hf-O lengths 1.963 to 2.530 angstrom
polar: on-site trace sum per f.u., Hf 88.5489, O 87.3534 eV/angstrom^2
polar: sum (hbar omega)^2 = 0.0248956 eV^2/f.u.
polar: sum (hbar omega)^4 = 1.2329e-04 eV^4/f.u.
polar: highest phonon 94.61 meV; series converges above 174.7 K
difference of sum (hbar omega)^2: 0.0016869 eV^2/f.u.
oxygen part of this difference: 92.26 %
150 K, meV/f.u.: classical -0.216, trace 5.438, fourth -5.121
  phonon sum 2.790, quantum part 3.006, remainder -2.432
  remainder bounds -19.822 to 14.701
300 K, meV/f.u.: classical -0.431, trace 2.719, fourth -0.640
  phonon sum 1.787, quantum part 2.218, remainder -0.501
  remainder bounds -2.478 to 1.838
600 K, meV/f.u.: classical -0.862, trace 1.359, fourth -0.080
  phonon sum 0.422, quantum part 1.285, remainder -0.075
  remainder bounds -0.310 to 0.230
900 K, meV/f.u.: classical -1.293, trace 0.906, fourth -0.024
  phonon sum -0.410, quantum part 0.883, remainder -0.023
  remainder bounds -0.092 to 0.068
300 K trace correction: 2.719 meV/f.u. = 0.2623 kJ/mol
300 K classical change, 4^3 versus 6^3 mesh: -0.0001 meV/f.u.
Neglected effects at 300 K, changes of the difference, meV/f.u.:
anharmonic estimate -0.056, standard error 0.016
0.5 % linear expansion: classical 0.307, trace -0.041
field inputs: charges Hf 5.0, O -2.5 e; permittivity 4.5; cutoff 2.0 angstrom
polar field: classical 0.083, full quantum part -0.002
```
